# Energy Distribution After N Equal-Mass Hard-Sphere Collisions with Stationary Gas

## The mean energy is a poor guide

An atom leaves a sputtering target with 10 eV and collides three times with gas particles of its own mass. Each collision removes half of its energy on average, so its mean energy is then 1.25 eV. If that mean is assigned to every atom, all of them remain above 1 eV. In the hard-sphere model about 60% of them are in fact below 1 eV, and 16% are below 0.1 eV. An estimate of how many atoms can drive a process with an energy threshold therefore needs the distribution, and the mean does not supply it.

## Model and statement

We follow one labelled atom of mass \(m\) and initial energy \(E_0\). The gas particles it strikes are not followed afterwards. The assumptions are:

- each gas particle is free, has mass \(m\), and is at rest before it is struck;
- collisions are elastic, between two bodies, with hard-sphere contact at centre distance \(d\);
- gas centres are placed at random, so successive impact parameters are independent.

Let \(p_N(E)\,dE\) be the probability that the energy lies between \(E\) and \(E+dE\) after \(N\) collisions. The result to be derived is

\[
p_N(E)=\frac{[\ln(E_0/E)]^{N-1}}{E_0\,(N-1)!},\qquad 0<E<E_0,\quad N\ge1. \tag{1}
\]

For \(N=1\) this means the constant \(1/E_0\). For \(N=0\) the energy is still \(E_0\), and the distribution is a spike that (1) does not describe. The number of collisions is the only condition imposed; nothing is said about where the atom is.

## One collision

Let the atom have velocity \(\mathbf v\), with \(v=|\mathbf v|\). The gas particle is at rest, so the centre of mass moves with \(\mathbf v/2\) and the relative velocity is \(\mathbf v\). An elastic collision preserves the relative speed and turns the relative velocity through an angle \(\chi\), into the direction of a unit vector \(\hat{\mathbf n}\). With equal masses, the atom carries half the relative velocity in the centre-of-mass frame:

\[
\mathbf v'=\tfrac12\mathbf v+\tfrac12 v\,\hat{\mathbf n},\qquad \mathbf v\cdot\hat{\mathbf n}=v\cos\chi. \tag{2}
\]

Squaring gives two equal terms and a cross term:

\[
v'^2=\tfrac14v^2+\tfrac14v^2+\tfrac12v^2\cos\chi
=\tfrac12v^2(1+\cos\chi).
\]

Since energy is proportional to the square of the speed,

\[
\frac{E'}{E}=\frac{1+\cos\chi}{2}=\cos^2\frac{\chi}{2}. \tag{3}
\]

The laboratory deflection \(\theta\) follows from the same velocities. From (2), \(\mathbf v\cdot\mathbf v'=\tfrac12v^2(1+\cos\chi)=v^2\cos^2(\chi/2)\), while (3) gives \(v'=v\cos(\chi/2)\). Dividing the scalar product by \(vv'\),

\[
\cos\theta=\cos\frac{\chi}{2}=\sqrt{\frac{E'}{E}}. \tag{4}
\]

An atom that keeps most of its energy also keeps most of its direction. This link will matter when we ask which atoms reach a substrate.

Now use the hard-sphere geometry. At contact, let \(\alpha\) be the angle between the incoming relative velocity and the line of centres. The impact parameter is \(b=d\sin\alpha\). The collision reverses the velocity component along the line of centres and leaves the perpendicular component unchanged, so \(\chi=\pi-2\alpha\). Hence \(\alpha=\pi/2-\chi/2\), and

\[
b=d\cos\frac{\chi}{2},\qquad \frac{E'}{E}=\frac{b^2}{d^2}\equiv s. \tag{5}
\]

A head-on collision, \(b=0\), stops the atom. A grazing one, \(b\to d\), leaves its energy unchanged.

Random gas positions give equal probability to equal areas of the disk \(b<d\). The probability that \(b^2/d^2\) is less than \(y\) is therefore \(\pi y d^2/(\pi d^2)=y\), and \(s\) is uniform between 0 and 1. At given \(E\), the density of \(E'=sE\) is

\[
K(E'|E)=\frac1E,\qquad 0<E'<E, \tag{6}
\]

and zero elsewhere. The factor \(1/E\) normalizes a uniform density on an interval of length \(E\).

## Repeated collisions

Before collision \(N\) the atom has some energy \(x\), with density \(p_{N-1}(x)\). To end at \(E\) it must start from \(x>E\), because gas at rest cannot give it energy. The new impact parameter is independent of the earlier ones, so the probabilities multiply. For \(N\ge2\),

\[
p_N(E)=\int_E^{E_0}K(E|x)\,p_{N-1}(x)\,dx
=\int_E^{E_0}\frac{p_{N-1}(x)}{x}\,dx. \tag{7}
\]

The first density is \(p_1(E)=K(E|E_0)=1/E_0\), in agreement with (1). The second is

\[
p_2(E)=\frac1{E_0}\int_E^{E_0}\frac{dx}{x}
=\frac1{E_0}\ln\frac{E_0}{E}.
\]

The logarithm arises because a low final energy can be reached from every intermediate energy above it, and the intermediate energy \(x\) contributes with weight \(1/x\).

For the general step, suppose (1) holds for \(N-1\). Substitution in (7) gives

\[
p_N(E)=\frac{1}{E_0(N-2)!}\int_E^{E_0}
\left[\ln\frac{E_0}{x}\right]^{N-2}\frac{dx}{x}.
\]

Put \(u=\ln(E_0/x)\). Then \(du=-dx/x\). The lower limit \(x=E\) becomes \(u=L\), where

\[
L=\ln(E_0/E), \tag{8}
\]

and the upper limit \(x=E_0\) becomes \(u=0\). The minus sign reverses the limits:

\[
p_N(E)=\frac1{E_0(N-2)!}\int_0^L u^{N-2}\,du
=\frac{L^{N-1}}{E_0(N-2)!\,(N-1)}
=\frac{L^{N-1}}{E_0(N-1)!}.
\]

This is (1) for \(N\), and the induction is complete.

## The same result from logarithms

After \(N\) collisions \(E=E_0s_1s_2\cdots s_N\), with independent uniform factors. Taking logarithms turns the product into a sum:

\[
L=\sum_{i=1}^N Y_i,\qquad Y_i=-\ln s_i. \tag{9}
\]

For \(y>0\), the probability that \(Y_i>y\) equals the probability that \(s_i<e^{-y}\), which is \(e^{-y}\). Each \(Y_i\) is thus exponentially distributed with mean 1 and variance 1. The sum of \(N\) such variables has the gamma density \(g_N(L)=L^{N-1}e^{-L}/(N-1)!\). To return to energy, use \(|dL/dE|=1/E\) and \(e^{-L}=E/E_0\):

\[
p_N(E)=\frac{g_N(L)}{E}
=\frac{L^{N-1}}{(N-1)!}\,\frac{E}{E_0}\,\frac1E ,
\]

which is again (1). Because the mean of \(L\) is \(N\), the geometric mean energy is \(E_0e^{-N}\). It falls by a factor \(e\) per collision, whereas the arithmetic mean falls by a factor 2. The two separate as \(N\) grows because a few energetic atoms dominate the arithmetic mean.

## Fractions, moments and limits

The fraction of atoms below \(E\) is the probability that the sum (9) exceeds \(L\):

\[
F_N(E)=\int_L^\infty\frac{t^{N-1}e^{-t}}{(N-1)!}\,dt.
\]

Integrate by parts, differentiating the power and integrating the exponential. The boundary term at infinity vanishes, so for \(N\ge2\)

\[
F_N=\frac{L^{N-1}e^{-L}}{(N-1)!}+F_{N-1},\qquad F_1=e^{-L}.
\]

Repeated use, with \(e^{-L}=E/E_0\), gives

\[
F_N(E)=\frac{E}{E_0}\sum_{j=0}^{N-1}\frac{L^j}{j!}. \tag{10}
\]

The moments follow from the independent factors. Since \(\int_0^1s^k\,ds=1/(k+1)\),

\[
\langle E^k\rangle=\frac{E_0^k}{(k+1)^N},\qquad
\langle E\rangle=\frac{E_0}{2^N}. \tag{11}
\]

The variance is \(\langle E^2\rangle-\langle E\rangle^2\), so the standard deviation is

\[
\sigma_N=E_0\sqrt{3^{-N}-4^{-N}}. \tag{12}
\]

Relative to the mean it is \(\sqrt{(4/3)^N-1}\), which increases with \(N\). Collisions lower the energies but broaden their relative spread.

Two limits show the shape. As \(E\to0\) with \(N\ge2\), the density (1) diverges as \(L^{N-1}\), a power of the logarithm, yet the fraction (10) tends to zero because the factor \(E\) defeats every power of \(L\). Near the top, set \(E=E_0(1-\epsilon)\) with \(\epsilon\ll1\). Then \(L\simeq\epsilon\) and \(p_N\simeq\epsilon^{N-1}/[E_0(N-1)!]\). Integration over this edge gives a fraction \(\epsilon^N/N!\) within \(\epsilon E_0\) of the starting energy. It is small because every one of the \(N\) collisions must be grazing.

## From collision number to gas pressure

With gas number density \(n\), an atom moving a distance \(d\ell\) sweeps a volume \(\pi d^2\,d\ell\) and meets a centre with probability \(n\pi d^2\,d\ell\). The mean free path is therefore

\[
\lambda=\frac1{n\pi d^2}. \tag{13}
\]

It does not depend on energy, because the gas is at rest and the spheres have a fixed size. Let \(h=\ell/\lambda\) be the path length in mean free paths, and \(P_N(h)\) the probability of \(N\) collisions on it. In a further step \(dh\), state \(N\) gains from \(N-1\) and loses to \(N+1\):

\[
\frac{dP_N}{dh}=P_{N-1}-P_N,\qquad P_N(h)=\frac{h^Ne^{-h}}{N!}. \tag{14}
\]

Differentiating the solution verifies it: the power gives \(P_{N-1}\) and the exponential gives \(-P_N\). For \(N=0\) the gain term is absent.

Because \(\lambda\) is independent of energy, knowing the number of collisions on a fixed path length does not alter the energy distribution (1). Averaging (11) over (14) then gives the mean energy after that path:

\[
\sum_{N=0}^\infty\frac{h^Ne^{-h}}{N!}\frac{E_0}{2^N}
=E_0e^{-h}e^{h/2}=E_0e^{-h/2}. \tag{15}
\]

Here \(\ell\) is measured along the bent trajectory. It is not the distance between target and substrate.

## Example: aluminium in nitrogen

In reactive sputtering of AlN, Al atoms cross a gas containing N2. The masses, 26.98 u and 28.01 u, are close enough for the equal-mass law. Take rough values for such a process: \(E_0=10\) eV, 5 mTorr, 400 K, a gap of 80 mm and \(d=0.30\) nm. The gas density is \(1.207\times10^{14}\ \mathrm{cm^{-3}}\) and the cross-section is \(0.2827\ \mathrm{nm^2}\). With \(1\ \mathrm{nm^2}=10^{-14}\ \mathrm{cm^2}\), (13) gives

\[
\lambda=\frac{1}{(1.207\times10^{14})(0.2827\times10^{-14})}\ \mathrm{cm}
=29.3\ \mathrm{mm}.
\]

A path as long as the gap has \(h=80/29.3=2.73\), and by (14) the probability of three collisions on it is \(2.73^3e^{-2.73}/6=0.22\).

For \(N=3\) and \(E=1\) eV, \(L=\ln10=2.303\). Equations (1) and (10) give

\[
p_3=\frac{2.303^2}{10\times2}=0.265\ \mathrm{eV^{-1}},
\]
\[
1-F_3=1-0.1\left(1+2.303+\frac{2.303^2}{2}\right)=0.405.
\]

The corresponding results for one to five collisions are:

| \(N\) | mean (eV) | median (eV) | fraction above 1 eV |
|---|---|---|---|
| 1 | 5.00 | 5.00 | 0.900 |
| 2 | 2.50 | 1.87 | 0.670 |
| 3 | 1.25 | 0.69 | 0.405 |
| 4 | 0.63 | 0.25 | 0.201 |
| 5 | 0.31 | 0.09 | 0.084 |

At \(N=3\) the standard deviation, 1.46 eV, exceeds the mean. At \(N=5\) the mean is below 1 eV, yet 8% of the atoms remain above it. The density at 1 eV rises from 0.100 to 0.265 eV\(^{-1}\) between \(N=1\) and \(N=3\), then falls to 0.117 eV\(^{-1}\) at \(N=5\). The reason is the ratio \(p_{N+1}/p_N=L/N\), which follows from (1): with \(L=2.303\), it is above 1 for \(N\le2\) and below 1 from \(N=3\) onward.

## Atoms that arrive are a selected group

Equation (1) describes all atoms after \(N\) collisions, including those moving sideways. A substrate collects a selected part. Consider atoms launched along the normal across the gap, with absorbing planes on both sides. Let the first collision occur at depth \(x\), in mean free paths, and let \(\mu=\cos\theta\) afterwards. By (4), \(E=E_0\mu^2\). Since \(\mu^2\) is uniform, \(\mu\) has density \(2\mu\). The remaining path is \((h-x)/\mu\), where \(h\) is now the gap in mean free paths, and it must be crossed without a collision. The mean energy of one-collision arrivals is thus

\[
\bar E_1=E_0\,
\frac{\int_0^h dx\int_0^1d\mu\;2\mu^3e^{-x-(h-x)/\mu}}
{\int_0^h dx\int_0^1d\mu\;2\mu\,e^{-x-(h-x)/\mu}}. \tag{16}
\]

At each \(x<h\) the survival factor increases with \(\mu\), as does the energy. Arrival therefore favours energetic atoms. Quadrature of (16) gives 6.39 eV, against 5.00 eV without selection, and a simulation of the trajectories gives the same 6.39 eV.

For three collisions the simulation gives 1.71 eV, which is 37% above the unselected 1.25 eV. The shares of launched atoms that arrive after 0, 1, 2 and 3 collisions are 0.065, 0.102, 0.111 and 0.102. Multiplying share by mean energy, the uncollided atoms bring 0.65 eV per launched atom and the three-collision group brings 0.17 eV. The one-collision group also brings 0.65 eV, and all arrivals together bring about 2.0 eV. The small uncollided group thus supplies about one third of the energy delivered. This holds for launch along the normal; a real target emits over a range of angles, which lengthens the paths and lowers the uncollided share.

## Thermal motion sets a floor

Equation (11) sends the mean energy to zero, which a warm gas does not permit. If the gas particle has velocity \(\mathbf w\), the centre of mass moves with \((\mathbf v+\mathbf w)/2\) and the atom has speed \(|\mathbf v-\mathbf w|/2\) in that frame. Hard-sphere scattering is isotropic there, since \(\cos\chi=2s-1\) is uniform, so the cross term averages to zero:

\[
\langle v'^2\rangle=\frac{|\mathbf v+\mathbf w|^2+|\mathbf v-\mathbf w|^2}{4}
=\frac{v^2+w^2}{2}. \tag{17}
\]

The atom's mean energy after the collision is half the sum of the two initial energies. After many collisions, the atom and its partners are thermal, but colliding pairs are weighted by relative speed. Their centre-of-mass motion has mean energy \(3kT/2\). The relative energy \(\varepsilon\) has thermal density proportional to \(\varepsilon^{1/2}e^{-\varepsilon/kT}\); the relative speed adds a factor \(\varepsilon^{1/2}\), and the mean becomes \(2kT\). The total, \(7kT/2\), is shared equally on average, which leaves \(7kT/4\) for the atom just after a collision.

At 400 K, \(kT=0.0345\) eV and this floor is 0.060 eV; a simulation gives 0.0605 eV after 22 collisions. After three collisions the mean is about 1.3 eV instead of 1.25 eV, a minor change. The fraction below 0.1 eV changes more, from 0.162 to about 0.12. The cold-gas law thus fails first at its low-energy end.

## How far the example represents a real process

Several assumptions of the model are broken in a real sputtering process. The comparisons below change one assumption at a time and keep the gas cold.

**Mass and molecular structure.** For a gas-to-atom mass ratio \(r\), the mean fraction of energy kept per hard-sphere collision is \(1-2r/(1+r)^2\). The N2 mass gives 0.5002, so the mass mismatch is negligible here. If Al instead strikes one N atom as though it were unbound, the fraction is 0.550 and the mean after three collisions is 1.66 eV. The low-energy end changes more than the mean, because a head-on collision then leaves the Al atom \((1-r)^2/(1+r)^2=0.10\) of its energy instead of stopping it. This limiting case indicates the sensitivity to molecular structure. If the gas also contains argon, the larger mass of the argon atoms breaks the equal-mass condition.

**Soft repulsion.** Real atoms have no sharp contact distance. As a model, take an exponential repulsion of 0.5 eV at \(d\), with decay length 0.03 nm. These parameters are illustrative and are not fitted to Al and N2. A rough small-basis MP2 estimate gives only about 0.1 eV at a centre distance of 0.30 nm and reaches 0.5 eV near 0.25 nm, so the real pair is probably less repulsive than this model; the numbers below show the trend with energy, not values for this pair. At 0.1 eV the cold-gas assumption is also marginal. In classical scattering, encounters with \(b<d\) then keep on average 0.68 of the energy at 10 eV, 0.50 at 1 eV and 0.36 at 0.1 eV, where hard spheres keep 0.50 throughout. The first such encounter leaves 6.8 eV on average instead of 5.0 eV. The momentum-transfer area \(\int(1-\cos\chi)\,2\pi b\,db\), which is \(\pi d^2\) for hard spheres, is 0.64, 1.06 and 1.58 times that value at the same energies. Fast atoms penetrate further than (13) suggests, and the number of collisions itself depends on a chosen cutoff in \(b\).

**Spread of starting energies.** Sputtered atoms do not share one \(E_0\); (1) must be averaged over the source spectrum. For a Thompson spectrum proportional to \(E_0/(E_0+U)^3\), with a rough surface binding energy \(U=3.4\) eV and a cutoff at 100 eV, the mean starting energy is 14.4 eV. After three collisions the mean is \(14.4/8=1.80\) eV, while the fraction below 0.1 eV is 0.245 instead of 0.162. The slow end and the tail above about 2 eV both gain, at the expense of the middle: the fraction above 5 eV rises from 0.03 to 0.09, but the fraction above 1 eV falls from 0.405 to 0.34 and the median from 0.69 to 0.45 eV, although the mean has risen. The mean starting energy depends on the cutoff: it is about 11 eV for a cutoff at 50 eV and about 21 eV for one at 300 eV.

Attraction between Al and N2, rotational and vibrational excitation of the molecule, chemical reaction, and heating or thinning of the gas by the sputtered flux are also left out, and their effects are not estimated here. For this example, then, (1) with a single \(E_0\) gives only a rough scale for the energies, and the spread of starting energies broadens the distribution further. A prediction of the flux at a substrate also needs the trajectories, a realistic potential and the source spectrum. The numerical output below lists the main values used.

## Values computed for the example and the checks

```
Starting energy: 10.0 eV; gas pressure: 5.0 mTorr
Gas temperature: 400 K; kT: 0.0345 eV
Gap: 80 mm; contact distance: 0.30 nm
Gas number density: 1.207e+14 cm^-3
Hard-sphere cross-section: 0.2827 nm^2
Mean free path: 29.3 mm
Mean collisions on a path equal to the gap: 2.73
Poisson probability of 3 collisions on it: 0.221
After N collisions, gas at rest, equal masses:
N=1: mean 5.0000 eV, geometric mean 3.6788 eV, median 5.0000 eV
     fraction above 1 eV 0.9000, density at 1 eV 0.1000 eV^-1
N=2: mean 2.5000 eV, geometric mean 1.3534 eV, median 1.8668 eV
     fraction above 1 eV 0.6697, density at 1 eV 0.2303 eV^-1
N=3: mean 1.2500 eV, geometric mean 0.4979 eV, median 0.6897 eV
     fraction above 1 eV 0.4046, density at 1 eV 0.2651 eV^-1
N=4: mean 0.6250 eV, geometric mean 0.1832 eV, median 0.2542 eV
     fraction above 1 eV 0.2012, density at 1 eV 0.2035 eV^-1
N=5: mean 0.3125 eV, geometric mean 0.0674 eV, median 0.0936 eV
     fraction above 1 eV 0.0841, density at 1 eV 0.1171 eV^-1
Standard deviation, N=3: 1.463 eV
Fraction below 0.1 eV, N=3: 0.1621
Arrivals at the far wall (simulation):
N=0: share of launched atoms 0.065, mean energy 10.00 eV
N=1: share of launched atoms 0.102, mean energy 6.39 eV
N=2: share of launched atoms 0.111, mean energy 3.44 eV
N=3: share of launched atoms 0.102, mean energy 1.71 eV
One-collision arrivals by quadrature: 6.39 eV
Thermal gas, N=3: mean 1.29 eV, fraction below 0.1 eV 0.122
Thermal gas, N=22: mean 0.0605 eV; 7kT/4: 0.0603 eV
Masses: Al 26.98 u, N2 28.01 u, N 14.01 u
Mean kept fraction per collision, N2 mass: 0.50018
Least kept fraction, N2 mass: 3.54e-04
Mean kept fraction, free N atom: 0.550
Mean after N=3, free N atoms: 1.66 eV
Soft repulsion: 0.5 eV at contact, decay length 0.03 nm
At 10.0 eV: momentum-transfer area/(pi d^2) 0.64, mean kept fraction for b<d 0.68
At 1.0 eV: momentum-transfer area/(pi d^2) 1.06, mean kept fraction for b<d 0.50
At 0.1 eV: momentum-transfer area/(pi d^2) 1.58, mean kept fraction for b<d 0.36
Thompson source: binding 3.4 eV, cutoff 100 eV, mean 14.40 eV
Thompson source, N=3: mean 1.80 eV, fraction below 0.1 eV 0.245
```
